**Thermionic emission over an abrupt two-dimensional band step**

The program tests $J=A\,T^{3/2}M(V/k_BT)\,e^{-\Phi/k_BT}$ with $M(u)=2e^{u/2}K_2(u/2)-8/u-16/u^2$, where $V$ is the step between band bottoms, $\Phi$ the barrier above the source chemical potential and $M$ the thermally averaged transmission. It asserts that the abrupt, smooth, image-tail and uniform-field transmissions agree with a lattice solution of the Schrödinger equation at selected energies. It also asserts that $M$ agrees with quadrature, that the current agrees with a direct integral over the two-dimensional wavevector, and that the prefactor approaches $T^2$ when $k_BT\ll V$. For $V=1.0$ eV, $\Phi=0.3$ eV and 300 K, reflection lowers the current from 6.0 to 2.5 nA/µm and the local exponent is 1.85. The exponent reaches 1.95 only near 25 K, where the current is immeasurably small. An image tail with permittivity 10 brings the room-temperature exponent back to 1.55, and a channel field of 0.1 MV/cm, taken without the image tail, doubles the current of the abrupt step.

## Numerical verification

```python
# Result under test: thermionic current per width over an abrupt equal-mass
# band step in two dimensions,
#   J = A T^(3/2) M(V/kT) exp(-barrier/kT),
#   M(u) = 2 exp(u/2) K2(u/2) - 8/u - 16/u^2  ->  2 sqrt(pi/u) for large u,
# so that quantum reflection turns the prefactor T^(3/2) into T^2 for kT << V.
# V: step between the band bottoms; barrier: V minus chemical potential;
# eps: normal energy above the plateau; M: thermally averaged transmission.
# Energies in eV, lengths in nm, currents per width in A/m (= uA/um).
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import kve, airy, expit

mp.mp.dps = 25
mass_ratio, degeneracy = 0.5, 4
barrier, source_depth, temperature = 0.3, 0.7, 300.0
V = barrier + source_depth
k_ev = const.k / const.e
hbar_ev = const.hbar / const.e
mass = mass_ratio * const.m_e
h2m = const.hbar**2 / (2 * mass) / const.e * 1e18   # hbar^2/2m, eV nm^2
kT = k_ev * temperature
u_room = V / kT


def closed_mean(u):
    return 2 * kve(2, u / 2) - 8 / u - 16 / u**2


def closed_exponent(u):
    z = u / 2
    slope = kve(2, z) * (1 - 2 / z) - kve(1, z) + 8 / u**2 + 32 / u**3
    return 1.5 - u * slope / closed_mean(u)


def abrupt(eps):
    k1, k2 = np.sqrt(V + eps), np.sqrt(eps)
    return 4 * k1 * k2 / (k1 + k2)**2


def energy_grid(kt, n=80):
    # Gauss nodes in sqrt(eps) remove the square-root threshold
    x, w = np.polynomial.legendre.leggauss(n)
    top = np.sqrt(40 * kt)
    q = top * (x + 1) / 2
    return q**2, w * top * q


def average(eps, w, trans, kt):
    # returns the mean transmission and the local power of the prefactor
    weight = w * np.exp(-eps / kt) / kt * trans
    m = weight.sum()
    return m, 0.5 + (weight * eps / kt).sum() / m


def lattice_transmission(E, U, d):
    # finite-difference Schroedinger equation between two flat leads
    t = h2m / d**2
    th1 = 2 * np.arcsin(np.sqrt((E - U[0]) / (4 * t)))
    th2 = 2 * np.arcsin(np.sqrt((E - U[-1]) / (4 * t)))
    nxt, cur = np.exp(1j * th2), np.ones_like(E, dtype=complex)
    for pot in U[:0:-1]:
        nxt, cur = cur, (2 + (pot - E) / t) * cur - nxt
    incoming = nxt - cur * np.exp(-1j * th1)
    reflected = cur * np.exp(1j * th1) - nxt
    return 1 - np.abs(reflected / incoming)**2


def from_log_derivative(k1, L):
    return 4 * k1 * L.imag / abs(L + 1j * k1)**2


# --- transmission of the abrupt step against the lattice
probe = np.array([0.001, 0.02, 0.1, 0.5])
U = np.r_[np.zeros(5), V * np.ones(5)]
assert np.allclose(lattice_transmission(V + probe, U, 0.002),
                   abrupt(probe), atol=2e-4)

# --- thermal average, its limits and its local exponent
for u in (0.5, 5.0, 40.0, 1000.0):
    def integrand(y):
        x = y * y / u
        r = np.sqrt(x * (x + 1))
        return 2 * y * np.exp(-y * y) * 4 * r / (np.sqrt(x) + np.sqrt(x + 1))**2
    direct = quad(integrand, 0, 7, epsabs=1e-12, epsrel=1e-11)[0]
    assert abs(direct / closed_mean(u) - 1) < 1e-8
    step = 1e-3
    numeric = 1.5 - (np.log(closed_mean(u * (1 + step)))
                     - np.log(closed_mean(u * (1 - step)))) / (2 * step)
    assert abs(numeric - closed_exponent(u)) < 1e-5
assert closed_mean(0.05) > 0.98 and abs(closed_exponent(0.05) - 1.5) < 0.02
big = 1e4
series = 2 * np.sqrt(np.pi / big) * (1 - 4 / np.sqrt(np.pi * big) + 15 / (4 * big))
assert abs(closed_mean(big) / series - 1) < 1e-5
assert abs(closed_exponent(big) - 2 + 2 / np.sqrt(np.pi * big)) < 5e-4

# --- full current from the two-dimensional wavevector integral
A = degeneracy * const.e * np.sqrt(2 * np.pi * mass) * const.k**1.5 / const.h**2
B = 2 * A * np.sqrt(np.pi * k_ev / V)


def current(T):
    return A * T**1.5 * closed_mean(V / (k_ev * T)) * np.exp(-barrier / (k_ev * T))


def direct_current(T, fermi, reflection=True):
    kt = k_ev * T
    eps, w = energy_grid(kt)
    kx = np.sqrt((V + eps) / h2m)
    dkx = w / (2 * h2m * kx)
    x, wy = np.polynomial.legendre.leggauss(120)
    ymax = np.sqrt(40 * kt / h2m)
    ky, dky = x * ymax, wy * ymax
    a = (h2m * (kx[:, None]**2 + ky[None, :]**2) - source_depth) / kt
    f = expit(-a) if fermi else np.exp(-a)
    trans = abrupt(eps) if reflection else np.ones_like(eps)
    speed = 2 * h2m * kx / hbar_ev
    total = ((speed * trans * dkx)[:, None] * f * dky[None, :]).sum()
    return degeneracy * const.e * total / (4 * np.pi**2) * 1e9


J_classical = A * temperature**1.5 * np.exp(-barrier / kT)
J_quantum = current(temperature)
J_boltzmann = direct_current(temperature, False)
assert abs(direct_current(temperature, False, False) / J_classical - 1) < 1e-7
assert abs(J_boltzmann / J_quantum - 1) < 1e-7
T_cold = 0.05
cold_prefactor = A * T_cold**1.5 * closed_mean(V / (k_ev * T_cold))
assert abs(cold_prefactor / (B * T_cold**2) - 1) < 0.01
fermi_shift = direct_current(temperature, True) / J_boltzmann - 1
assert abs(fermi_shift) < 1e-4

# --- source of fixed low density: fugacity falls as 1/T
dos = degeneracy / (4 * np.pi * h2m)
density = 1e-3


def fugacity(T):
    return np.expm1(density / (dos * k_ev * T))


count = quad(lambda y: dos * kT / (np.exp(y) / fugacity(temperature) + 1), 0, 50)[0]
assert abs(count / density - 1) < 1e-6
fixed_density_power = 1.5 + np.log(fugacity(303) / fugacity(297)) / np.log(303 / 297)
assert abs(fixed_density_power - 0.5) < 0.02
mu_shift = kT * np.log1p(-np.exp(-source_depth / kT))

# --- smooth step V/(1+exp(-x/a))
a_step = 0.1


def smooth(eps):
    A1 = np.pi * a_step * np.sqrt((V + eps) / h2m)
    A2 = np.pi * a_step * np.sqrt(eps / h2m)
    return np.sinh(2 * A1) * np.sinh(2 * A2) / np.sinh(A1 + A2)**2


x = np.arange(-3, 3, 0.002)
assert np.allclose(lattice_transmission(V + probe, V * expit(x / a_step), 0.002),
                   smooth(probe), atol=3e-4)
eps, w = energy_grid(kT)
M_smooth, n_smooth = average(eps, w, smooth(eps), kT)
ec, wc = energy_grid(1e-6)
assert abs(average(ec, wc, smooth(ec), 1e-6)[1] - 2) < 0.01


# --- heavier source: velocities matched, transverse energy no longer cancels;
# M is defined relative to A with the channel mass
def heavy_mean(factor, kt):
    e, we = energy_grid(kt)
    p, wp = np.polynomial.hermite.hermgauss(32)
    hs = h2m / factor
    ky2 = p[None, :]**2 * kt / h2m
    v1 = hs * np.sqrt((V + e[:, None] + (h2m - hs) * ky2) / hs)
    v2 = h2m * np.sqrt(e[:, None] / h2m)
    trans = (4 * v1 * v2 / (v1 + v2)**2) @ (wp / np.sqrt(np.pi))
    return (we * np.exp(-e / kt) / kt * trans).sum()


def power(mean, kt):
    return 1.5 + np.log(mean(1.01 * kt) / mean(0.99 * kt)) / np.log(1.01 / 0.99)


assert abs(heavy_mean(1.0, kT) / closed_mean(u_room) - 1) < 1e-8
assert abs(power(lambda t: heavy_mean(2.0, t), 1e-6) - 2) < 0.01
M_heavy = heavy_mean(2.0, kT)
n_heavy = power(lambda t: heavy_mean(2.0, t), kT)


# --- image tail V - c/(x+c/V) beyond the edge: outgoing Coulomb wave
def image(e, c):
    k2 = mp.sqrt(mp.mpf(float(e)) / h2m)
    eta, rho = -c / (2 * h2m * k2), k2 * c / V
    a, z = 1 + 1j * eta, -2j * rho
    ratio = mp.hyperu(a + 1, 3, z) / mp.hyperu(a, 2, z)
    L = complex(k2 * (1j + 1 / rho + 2j * a * ratio))
    return from_log_derivative(np.sqrt((V + float(e)) / h2m), L)


def image_strength(eps_r):
    return const.e / (16 * np.pi * const.epsilon_0 * eps_r) * 1e9


c10 = image_strength(10)
x = (np.arange(-50, 30000) + 0.5) * 0.002
U = np.where(x < 0, 0.0, V - c10 / (np.maximum(x, 0) + c10 / V))
two = np.array([0.02, 0.1])
assert np.allclose(lattice_transmission(V + two, U, 0.002),
                   [image(e, c10) for e in two], atol=3e-3)
T_edge = image(1e-6, c10)
assert abs(T_edge / image(1e-5, c10) - 1) < 0.02
assert abrupt(1e-5) / abrupt(1e-6) > 3
image_results = {}
for eps_r in (10, 4):
    e, we = energy_grid(kT, 40)
    c = image_strength(eps_r)
    image_results[eps_r] = average(e, we, np.array([image(s, c) for s in e]), kT)
e, we = energy_grid(kT, 24)
coarse = average(e, we, np.array([image(s, c10) for s in e]), kT)
assert abs(coarse[0] / image_results[10][0] - 1) < 2e-3


# --- field F (V/nm) beyond the edge, no image tail: outgoing Airy wave, Fermi supply
def field_transmission(e, F):
    kap = (F / h2m)**(1 / 3)
    ai, aip, bi, bip = airy(-kap * e / F)
    L = -kap * (bip + 1j * aip) / (bi + 1j * ai)
    return from_log_derivative(np.sqrt((V + e) / h2m), L)


def field_mean(F, kt):
    theta = (h2m * F**2)**(1 / 3)
    low = min(V * (1 - 1e-9), 15 * theta)
    g, wg = np.polynomial.legendre.leggauss(300)
    e1, w1 = low * (g - 1) / 2, wg * low / 2
    e2, w2 = energy_grid(kt, 300)
    e, we = np.r_[e1, e2], np.r_[w1, w2]
    p = np.linspace(0, 12, 1201)
    f = expit(-(p[None, :]**2 + ((barrier + e) / kt)[:, None]))
    supply = (f.sum(axis=1) - 0.5 * f[:, 0]) * (p[1] - p[0]) * 2 / np.sqrt(np.pi)
    return (we * supply * field_transmission(e, F)).sum() / (kt * np.exp(-barrier / kt))


x = (np.arange(-50, 25000) + 0.5) * 0.004
U = np.where(x < 0, 0.0, V - 0.01 * x)
two = np.array([-0.02, 0.02])
assert np.allclose(lattice_transmission(V + two, U, 0.004),
                   field_transmission(two, 0.01), atol=3e-3)
assert abs(field_mean(1e-5, kT) / closed_mean(u_room) - 1) < 3e-3

# --- Arrhenius extraction of the barrier
temps = np.linspace(200, 400, 9)
fits = {}
for p in (1.5, 2.0):
    fits[p] = -np.polyfit(1 / (k_ev * temps), np.log(current(temps) / temps**p), 1)[0]
n_room = closed_exponent(u_room)
assert abs(average(eps, w, abrupt(eps), kT)[1] - n_room) < 1e-7
assert fits[2.0] < barrier < fits[1.5]
assert abs(fits[1.5] - barrier - (n_room - 1.5) * kT) < 0.002
u95 = brentq(lambda u: closed_exponent(u) - 1.95, 50, 1e5)
T95 = V / (k_ev * u95)
log_J95 = np.log10(A * T95**1.5 * closed_mean(u95)) - barrier / (k_ev * T95 * np.log(10))

print(f"mass {mass_ratio} m_e; degeneracy {degeneracy}; temperature {temperature:.0f} K")
print(f"barrier {barrier:.2f} eV; source depth {source_depth:.2f} eV; step V {V:.2f} eV")
print(f"hbar^2/2m = {h2m:.5f} eV nm^2; kT = {kT:.5f} eV; V/kT = {u_room:.3f}")
print(f"A = {A:.5f} A m^-1 K^-3/2; B = {B:.6f} A m^-1 K^-2")
print(f"M closed form, 300 K: {closed_mean(u_room):.5f}")
print(f"M leading term only, 300 K: {2*np.sqrt(np.pi/u_room):.5f}")
print(f"J without reflection: {J_classical*1e3:.4f} nA/um")
print(f"J with reflection: {J_quantum*1e3:.4f} nA/um")
print(f"J from 2D wavevector integral: {J_boltzmann*1e3:.4f} nA/um")
print(f"local exponent at 300 K: {n_room:.4f}")
print(f"mean normal excess energy of transmitted electrons: {(n_room-0.5)*kT*1e3:.2f} meV")
print(f"barrier excess (n-3/2)kT at 300 K: {(n_room-1.5)*kT*1e3:.2f} meV")
for t in (0.1, 0.01, 0.001, 0.0001):
    print(f"kT/V {t:g}: M {closed_mean(1/t):.5f}, leading "
          f"{2*np.sqrt(np.pi*t):.5f}, exponent {closed_exponent(1/t):.4f}")
print(f"fitted barrier 200-400 K, power 3/2: {fits[1.5]:.4f} eV")
print(f"fitted barrier 200-400 K, power 2: {fits[2.0]:.4f} eV")
print(f"exponent 1.95 reached at {T95:.2f} K, kT/V = {1/u95:.5f}")
print(f"log10 of J in A/m at that temperature: {log_J95:.1f}")
print(f"fixed density 1e11 cm^-2, classical exponent: {fixed_density_power:.4f}")
print(f"source chemical potential shift at 300 K: {mu_shift:.1e} eV")
print(f"Fermi statistics, relative change of J: {fermi_shift:.1e}")
print(f"source mass doubled: M {M_heavy:.4f}, exponent {n_heavy:.3f}")
print(f"smooth step a = {a_step} nm, 10-90% width {2*np.log(9)*a_step:.2f} nm: "
      f"M {M_smooth:.4f}, exponent {n_smooth:.3f}")
for eps_r, (m, n) in image_results.items():
    print(f"image tail, permittivity {eps_r}: strength {image_strength(eps_r):.4f} eV nm, "
          f"M {m:.3f}, exponent {n:.3f}")
print(f"image tail (10), transmission at 1e-6 eV: {T_edge:.3f}; "
      f"abrupt step: {abrupt(1e-6):.4f}")
for mv in (0.01, 0.1, 1.0):
    F = 0.1 * mv
    m = field_mean(F, kT)
    n = power(lambda t: field_mean(F, t), kT)
    print(f"field {mv:g} MV/cm: energy scale {(h2m*F*F)**(1/3)*1e3:.2f} meV, "
          f"J/J(flat) {m/closed_mean(u_room):.3f}, exponent {n:.2f}")
print("no test failed")
```

Output:

```
mass 0.5 m_e; degeneracy 4; temperature 300 K
barrier 0.30 eV; source depth 0.70 eV; step V 1.00 eV
hbar^2/2m = 0.07620 eV nm^2; kT = 0.02585 eV; V/kT = 38.682
A = 0.12668 A m^-1 K^-3/2; B = 0.004169 A m^-1 K^-2
M closed form, 300 K: 0.40894
M leading term only, 300 K: 0.56997
J without reflection: 6.0063 nA/um
J with reflection: 2.4562 nA/um
J from 2D wavevector integral: 2.4562 nA/um
local exponent at 300 K: 1.8490
mean normal excess energy of transmitted electrons: 34.87 meV
barrier excess (n-3/2)kT at 300 K: 9.02 meV
kT/V 0.1: M 0.61583, leading 1.12100, exponent 1.7521
kT/V 0.01: M 0.28630, leading 0.35449, exponent 1.8991
kT/V 0.001: M 0.10450, leading 0.11210, exponent 1.9655
kT/V 0.0001: M 0.03466, leading 0.03545, exponent 1.9888
fitted barrier 200-400 K, power 3/2: 0.3084 eV
fitted barrier 200-400 K, power 2: 0.2965 eV
exponent 1.95 reached at 25.24 K, kT/V = 0.00217
log10 of J in A/m at that temperature: -59.5
fixed density 1e11 cm^-2, classical exponent: 0.4954
source chemical potential shift at 300 K: -4.5e-14 eV
Fermi statistics, relative change of J: -2.5e-06
source mass doubled: M 0.5161, exponent 1.806
smooth step a = 0.1 nm, 10-90% width 0.44 nm: M 0.5119, exponent 1.807
image tail, permittivity 10: strength 0.0360 eV nm, M 0.767, exponent 1.547
image tail, permittivity 4: strength 0.0900 eV nm, M 0.918, exponent 1.508
image tail (10), transmission at 1e-6 eV: 0.726; abrupt step: 0.0040
field 0.01 MV/cm: energy scale 4.24 meV, J/J(flat) 1.077, exponent 1.75
field 0.1 MV/cm: energy scale 19.68 meV, J/J(flat) 2.013, exponent 0.87
field 1 MV/cm: energy scale 91.34 meV, J/J(flat) 944.450, exponent -8.52
no test failed
```
